# Fluorescence anisotropy after photoselection and after one Förster hop: a numerical check

```python
"""Fluorescence anisotropy after photoselection and after one Foerster hop.

Results under test:
  r = (2/5) P2(cos theta) for a rigid molecule, theta being the angle between
  its absorption and emission dipoles;
  r = 0.016 for light from a randomly placed and oriented neighbour reached by
  one hop whose probability is proportional to kappa^2.
Symbols: r = (I_par - I_perp)/(I_par + 2 I_perp), excitation polarized along Z;
  d, a = unit dipoles of donor and neighbour, n = unit separation vector;
  kappa = d.a - 3 (d.n)(a.n); field vector v = d - 3 (d.n) n; c = d.n;
  s = (3/2)(R0/R)^6, hop probability E = s kappa^2 / (1 + s kappa^2).
Reference side: polarized intensities integrated in the laboratory frame.
"""
import numpy as np


def p2(x):
    return (3 * x**2 - 1) / 2


def sphere_rule(order):
    """Directions, weights (sum 1) and two tangent vectors at each direction."""
    x, w = np.polynomial.legendre.leggauss(order)
    m = 2 * order
    phi = np.tile(2 * np.pi * (np.arange(m) + 0.5) / m, order)
    ct = np.repeat(x, m)
    st = np.sqrt(1 - ct**2)
    dirs = np.column_stack([st * np.cos(phi), st * np.sin(phi), ct])
    tan1 = np.column_stack([ct * np.cos(phi), ct * np.sin(phi), -st])
    tan2 = np.column_stack([-np.sin(phi), np.cos(phi), 0 * phi])
    return dirs, np.repeat(w / 2, m) / m, tan1, tan2


def cone(axis, tan1, tan2, angle, count=8):
    """Unit vectors at a given angle to each axis, evenly spread in azimuth."""
    psi = 2 * np.pi * np.arange(count) / count
    side = (np.cos(psi)[None, :, None] * tan1[:, None, :]
            + np.sin(psi)[None, :, None] * tan2[:, None, :])
    return np.cos(angle) * axis[:, None, :] + np.sin(angle) * side


def anisotropy(intensity):
    """Anisotropy from intensities polarized along X, Y, Z."""
    assert abs(intensity[0] - intensity[1]) < 1e-9
    return (intensity[2] - intensity[0]) / (intensity[2] + 2 * intensity[0])


def rigid_molecule(angle):
    p, w, t1, t2 = sphere_rule(4)
    e = cone(p, t1, t2, angle)
    return np.einsum('n,nmi->i', w * p[:, 2]**2, e**2) / e.shape[1]


def hop_fixed_direction(angle):
    """Neighbour at a fixed angle between donor dipole and separation."""
    d, w, t1, t2 = sphere_rule(4)
    n = cone(d, t1, t2, angle)
    d_dot_n = np.einsum('ni,nmi->nm', d, n)
    kappa = (d @ d.T)[:, None, :] - 3 * d_dot_n[:, :, None] * (n @ d.T)
    hop = np.einsum('n,nmk->k', w * d[:, 2]**2, kappa**2)
    return (hop * w) @ d**2


def hop_laboratory(probability, order):
    """Neighbour and donor intensities, and mean of the hop probability."""
    u, w, _, _ = sphere_rule(order)
    dots = u @ u.T
    kappa = dots[:, :, None] - 3 * dots[:, None, :] * dots[None, :, :]
    prob = probability(kappa) @ w          # separation direction averaged
    excited = w * u[:, 2]**2
    neighbour = ((excited @ prob) * w) @ u**2
    donor = (excited * ((1 - prob) @ w)) @ u**2
    return neighbour, donor, w @ prob @ w, w @ (prob * dots**2) @ w


def hop_reduced(s, order=400):
    """Two-angle formula: neighbour anisotropy and mean hop probability."""
    x, w = np.polynomial.legendre.leggauss(order)
    x, w = (x + 1) / 2, w / 2
    c, q = x[:, None], x[None, :]
    v2 = 1 + 3 * c**2
    rate = s * v2 * q**2
    prob = rate / (1 + rate)
    mean = w @ prob @ w
    turn = p2(q) * p2((1 - 3 * c**2) / np.sqrt(v2))
    return 0.4 * (w @ (prob * turn) @ w) / mean, mean


# Rigid molecule
print("Photoselection: theta (deg), I_par, I_perp, r (no units)")
magic = np.degrees(np.arccos(1 / np.sqrt(3)))
for theta in (0.0, 30.0, 45.0, magic, 90.0):
    cos_t = np.cos(np.radians(theta))
    inten = rigid_molecule(np.radians(theta))
    r = anisotropy(inten)
    assert abs(inten[2] - (1 + 2 * cos_t**2) / 15) < 1e-12
    assert abs(inten[0] - (2 - cos_t**2) / 15) < 1e-12
    assert abs(r - 0.4 * p2(cos_t)) < 1e-12
    print(f"  {theta:7.3f}  {inten[2]:.5f}  {inten[0]:.5f}  {r + 0.0:.4f}"
          .replace("-0.0000", "0.0000"))

# One hop, neighbour in a fixed direction relative to the donor dipole
print("One rare hop: angle of separation to donor dipole (deg), r")
for gamma in (0.0, 30.0, magic, 90.0):
    c = np.cos(np.radians(gamma))
    r = anisotropy(hop_fixed_direction(np.radians(gamma)))
    assert abs(r - 0.16 * p2((1 - 3*c**2) / np.sqrt(1 + 3*c**2))) < 1e-12
    print(f"  {gamma:7.3f}  {r:.4f}")

# One hop, all directions, probability proportional to kappa^2
neigh, _, mean_k2, mean_k2_cos2 = hop_laboratory(lambda k: k**2, 4)
r_hop = anisotropy(neigh)
r_start = anisotropy(rigid_molecule(0.0))
assert abs(mean_k2 - 2 / 3) < 1e-12
assert abs(mean_k2_cos2 / mean_k2 - 0.36) < 1e-12
assert abs(r_hop - 0.4 * 0.4 * 0.1) < 1e-12
nodes, wts = np.polynomial.legendre.leggauss(6)
field = np.array([1.0, 0.0, 0.0]) - 3 * nodes[:, None] * np.column_stack(
    [nodes, np.sqrt(1 - nodes**2), 0 * nodes])
size2 = np.sum(field**2, axis=1)
mean_v2 = wts @ size2 / 2
mean_v2_p2 = wts @ (1.5 * field[:, 0]**2 - 0.5 * size2) / 2
assert abs(mean_v2 - 2) < 1e-12 and abs(mean_v2_p2 - 0.2) < 1e-12

# Same neighbours chosen without regard to kappa
r_blind = anisotropy(hop_laboratory(lambda k: np.ones_like(k), 4)[0])
assert abs(r_blind) < 1e-12

print("One rare hop, all directions (no units)")
print(f"  mean kappa^2                        {mean_k2:.5f}")
print(f"  mean |v|^2                          {mean_v2:.5f}")
print(f"  mean |v|^2 P2(v,d)                  {mean_v2_p2:.5f}")
print(f"  kappa^2-weighted mean (d.a)^2       {mean_k2_cos2/mean_k2:.5f}")
print(f"  r before hop                        {r_start:.5f}")
print(f"  r after hop                         {r_hop:.5f}")
print(f"  ratio after/before                  {r_hop/r_start:.5f}")
print(f"  r if kappa is ignored               {abs(r_blind):.5f}")

# Finite transfer rate: check the reduced formula in the laboratory frame
R0 = 5.0
for distance in (10.0, 7.5):
    s = 1.5 * (R0 / distance)**6
    neigh, donor, mean_e, _ = hop_laboratory(
        lambda k: s * k**2 / (1 + s * k**2), 8)
    r_n, f = hop_reduced(s)
    assert abs(anisotropy(neigh) - r_n) < 1e-5
    assert abs(mean_e - f) < 1e-5
    assert abs(anisotropy(donor) - 0.4) < 1e-5
    assert abs(anisotropy(neigh + donor) - (0.4*(1 - f) + f*r_n)) < 1e-5
assert abs(hop_reduced(1e-6)[0] - r_hop) < 1e-6
assert abs(hop_reduced(1e8)[0]) < 1e-4

print(f"One-way transfer at finite rate, R0 = {R0:.1f} nm")
print("  R (nm), s, hop probability f, r neighbour, r total light")
for distance in (10.0, 7.5, 5.0, 2.5):
    s = 1.5 * (R0 / distance)**6
    r_n, f = hop_reduced(s)
    assert abs(r_n - hop_reduced(s, 300)[0]) < 1e-8
    total = 0.4 * (1 - f) + f * r_n
    print(f"  {distance:5.1f}  {s:9.5f}  {f:.5f}  {r_n:.5f}  {total:.5f}")

print("finished without a failed check")
```

Output:

```
Photoselection: theta (deg), I_par, I_perp, r (no units)
    0.000  0.20000  0.06667  0.4000
   30.000  0.16667  0.08333  0.2500
   45.000  0.13333  0.10000  0.1000
   54.736  0.11111  0.11111  0.0000
   90.000  0.06667  0.13333  -0.2000
One rare hop: angle of separation to donor dipole (deg), r
    0.000  0.1600
   30.000  0.0354
   54.736  -0.0800
   90.000  0.1600
One rare hop, all directions (no units)
  mean kappa^2                        0.66667
  mean |v|^2                          2.00000
  mean |v|^2 P2(v,d)                  0.20000
  kappa^2-weighted mean (d.a)^2       0.36000
  r before hop                        0.40000
  r after hop                         0.01600
  ratio after/before                  0.04000
  r if kappa is ignored               0.00000
One-way transfer at finite rate, R0 = 5.0 nm
  R (nm), s, hop probability f, r neighbour, r total light
   10.0    0.02344  0.01512  0.01548  0.39419
    7.5    0.13169  0.07447  0.01391  0.37125
    5.0    1.50000  0.37897  0.01107  0.25261
    2.5   96.00000  0.88438  0.00353  0.04937
finished without a failed check
```
